**Cholesky factorization of on-site Hubbard integrals: charge field and reordering term**

For on-site repulsions U_i > 0, the program tests that the Hubbard interaction equals ½ Σ_γ L_γ² − ½ Σ_i U_i n_i, where n_i is the charge on site i and the Cholesky operators L_γ are combinations of site charges. A Gaussian field x therefore couples as exp(i x √τ L_γ), with τ the imaginary-time step. The program asserts this operator identity in Fock space for a three-site chain, using integrals in delocalized orbitals, and asserts that the L_γ are spin singlets while the site magnetization is not. It also asserts that the charge and spin fields both reproduce the full interaction step between determinants, and that, of the three equal-spin entries d = U, 0 and −U, only d = U leaves the 2×2 one-site density–density interaction matrix without a negative eigenvalue, as a real factorization requires. For a two-electron dimer with U = 4 t, the output shows that omitting the reordering term raises the ground energy by 4 t; for unequal U_i the omission also changes the density. For one interaction step on the dimer's bonding determinant, the mean phase is 0.670 for the plain charge field and 1 for both the shifted charge field and the spin field.

## Numerical check

```python
"""Cholesky factorization of on-site Hubbard integrals.

Result under test, for U_i > 0:
  sum_i U_i n_iup n_idn = 1/2 sum_g (L_g)^2 - 1/2 sum_i U_i n_i,
where the Cholesky operators L_g are combinations of site charges n_i, so that
a Gaussian field x couples as exp(i x sqrt(tau) L_g).  The spin form
  -1/2 sum_i U_i m_i^2 + 1/2 sum_i U_i n_i,   m_i = n_iup - n_idn,
has a real coupling and does not follow from the spin-free integrals.
Energies are in units of the hopping t; tau is in units of 1/t.
"""
import itertools
import numpy as np


def annihilators(n_modes):
    """Jordan-Wigner matrices; basis state 0 is the vacuum."""
    parity, lower, one = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [0.0, 0.0]]), np.eye(2)
    result = []
    for k in range(n_modes):
        matrix = np.eye(1)
        for j in range(n_modes):
            matrix = np.kron(matrix, parity if j < k else lower if j == k else one)
        result.append(matrix)
    return result


def pivoted_cholesky(matrix, threshold=1e-10):
    residual, vectors = matrix.copy(), []
    while residual.diagonal().max() > threshold:
        pivot = int(np.argmax(residual.diagonal()))
        vector = residual[:, pivot] / np.sqrt(residual[pivot, pivot])
        vectors.append(vector)
        residual = residual - np.outer(vector, vector)
    assert np.abs(residual).max() < 1e-9
    return np.array(vectors)


def hopping_matrix(n_sites):
    return -(np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))


def site_model(u_sites):
    """Fock-space operators of an open chain: c[spin][site], n, m, hopping, H_U."""
    size = len(u_sites)
    flat = annihilators(2 * size)
    c = [flat[:size], flat[size:]]
    occ = [[a.T @ a for a in c[s]] for s in range(2)]
    charge = [occ[0][i] + occ[1][i] for i in range(size)]
    spin = [occ[0][i] - occ[1][i] for i in range(size)]
    hop = hopping_matrix(size)
    kinetic = sum(hop[i, j] * c[s][i].T @ c[s][j]
                  for s in range(2) for i in range(size) for j in range(size))
    interaction = sum(u_sites[i] * occ[0][i] @ occ[1][i] for i in range(size))
    return c, charge, spin, kinetic, interaction


def normal_grid(n_fields, n_points):
    """Quadrature for independent unit normal fields."""
    x, w = np.polynomial.hermite_e.hermegauss(n_points)
    w = w / w.sum()
    points = np.array(list(itertools.product(x, repeat=n_fields)))
    weights = np.prod(np.array(list(itertools.product(w, repeat=n_fields))), axis=1)
    return points, weights


def overlaps(trial, walker, factors):
    """Determinant overlaps after diagonal one-body propagation, for each field point."""
    value = 1.0
    for s in range(2):
        block = np.einsum('ia,xi,ib->xab', trial[s], factors[s], walker[s])
        value = value * np.linalg.det(block)
    return value


tau, U = 0.1, 4.0
print(f"U = {U:.1f} t, tau = {tau:.2f} 1/t, sqrt(tau U) = {np.sqrt(tau*U):.6f}")

# ---- Three-site chain with unequal U, integrals in delocalized orbitals ----
u_chain = np.array([2.0, 4.0, 6.0])
M = len(u_chain)
c, charge, spin, kinetic, h_u = site_model(u_chain)
orbitals = np.linalg.eigh(hopping_matrix(M))[1]
print("chain U_i (t):", u_chain)


def integrals(coefficients):
    return np.einsum('i,ip,iq,ir,is->pqrs', u_chain, *([coefficients] * 4))


site_vectors = pivoted_cholesky(integrals(np.eye(M)).reshape(M * M, M * M))
assert len(site_vectors) == M
for vector in site_vectors:
    block = vector.reshape(M, M)
    site = int(np.argmax(np.abs(block.diagonal())))
    expected = np.zeros((M, M))
    expected[site, site] = np.sqrt(u_chain[site])
    assert np.allclose(block, expected, atol=1e-12)

g = integrals(orbitals)
b = [[sum(orbitals[i, p] * c[s][i] for i in range(M)) for p in range(M)] for s in range(2)]
normal_ordered = np.zeros_like(h_u)
for p, q, r, s in itertools.product(range(M), repeat=4):
    for s1, s2 in itertools.product(range(2), repeat=2):
        normal_ordered += 0.5 * g[p, q, r, s] * (
            b[s1][p].T @ b[s2][r].T @ b[s2][s] @ b[s1][q])
assert np.allclose(normal_ordered, h_u, atol=1e-10)

E = [[sum(b[s][p].T @ b[s][q] for s in range(2)) for q in range(M)] for p in range(M)]
L = pivoted_cholesky(g.reshape(M * M, M * M)).reshape(-1, M, M)
L_ops = [sum(v[p, q] * E[p][q] for p in range(M) for q in range(M)) for v in L]
K = -0.5 * np.einsum('pqqs->ps', g)
K_op = sum(K[p, q] * E[p][q] for p in range(M) for q in range(M))
squares = 0.5 * sum(op @ op for op in L_ops)
assert np.allclose(squares + K_op, h_u, atol=1e-9)

L_site = np.array([orbitals @ v @ orbitals.T for v in L])
diagonals = np.array([v.diagonal() for v in L_site])
mixing = (diagonals / np.sqrt(u_chain)).T
assert len(L) == M
assert max(np.abs(v - np.diag(v.diagonal())).max() for v in L_site) < 1e-8
assert np.allclose(mixing @ mixing.T, np.eye(M), atol=1e-8)
K_site = orbitals @ K @ orbitals.T
assert np.allclose(K_site, -0.5 * np.diag(u_chain), atol=1e-10)
print("Cholesky vectors in site basis:", len(site_vectors), " in hopping orbitals:", len(L))
print("mixing O (rows: sites, columns: vectors), dimensionless:")
for row in mixing:
    print("  ", " ".join(f"{x:9.6f}" for x in row))
print("reordering matrix on sites, diagonal (t):", np.round(K_site.diagonal(), 6))

# Cholesky operators are spin singlets, the site magnetization is not.
raising = sum(c[0][i].T @ c[1][i] for i in range(M))
assert max(np.abs(op @ raising - raising @ op).max() for op in L_ops) < 1e-8
assert np.abs(spin[0] @ raising - raising @ spin[0]).max() > 0.5

# The spin form and the form with a background density are exact as well.
spin_form = sum(-0.5 * u * m @ m + 0.5 * u * n for u, m, n in zip(u_chain, spin, charge))
assert np.allclose(spin_form, h_u, atol=1e-12)
identity = np.eye(len(h_u))
for background in (0.7, 1.0):
    shifted = sum(0.5 * u * (n - background * identity) @ (n - background * identity)
                  + u * (background - 0.5) * n - 0.5 * u * background**2 * identity
                  for u, n in zip(u_chain, charge))
    assert np.allclose(shifted, h_u, atol=1e-12)

# Full interaction step on determinants (two up, one down) against Fock space.
rng = np.random.default_rng(7)
trial = [rng.normal(size=(M, 2)), rng.normal(size=(M, 1))]
walker = [rng.normal(size=(M, 2)), rng.normal(size=(M, 1))]


def fock_state(determinant, operators):
    state = np.zeros(len(operators[0][0]))
    state[0] = 1.0
    for s in (1, 0):
        for column in determinant[s].T[::-1]:
            state = sum(x * a.T for x, a in zip(column, operators[s])) @ state
    return state


exact = fock_state(trial, c) @ (np.exp(-tau * h_u.diagonal()) * fock_state(walker, c))
x, w = normal_grid(M, 16)
phase = np.exp(1j * np.sqrt(tau) * x @ diagonals + 0.5 * tau * u_chain)
by_charge = w @ overlaps(trial, walker, [phase, phase])
field = x * np.sqrt(tau * u_chain)
by_spin = w @ overlaps(trial, walker, [np.exp(field - 0.5 * tau * u_chain),
                                       np.exp(-field - 0.5 * tau * u_chain)])
assert abs(by_charge - exact) < 1e-8 and abs(by_spin - exact) < 1e-8
print(f"chain overlap: Fock {exact:.8f}, charge {by_charge.real:.8f}, spin {by_spin:.8f}")

# ---- One site: field average times one-body factor ----
x1, w1 = normal_grid(1, 40)
x1 = x1[:, 0]
a = np.sqrt(tau * U)
print("one site: occupation | charge average, factor | spin average, factor | product")
for up, down in ((0, 0), (1, 0), (0, 1), (1, 1)):
    n, m = up + down, up - down
    target = np.exp(-tau * U * up * down)
    charge_mean = (w1 @ np.exp(1j * a * x1 * n)).real
    spin_mean = w1 @ np.exp(a * x1 * m)
    plus, minus = np.exp(0.5 * tau * U * n), np.exp(-0.5 * tau * U * n)
    assert abs(charge_mean * plus - target) < 1e-11
    assert abs(spin_mean * minus - target) < 1e-11
    # A real charge coupling describes attraction of strength -U.
    attractive = w1 @ np.exp(a * x1 * n) * minus
    assert abs(attractive - np.exp(tau * U * up * down)) < 1e-10
    print(f"  up {up} down {down} | {charge_mean:.6f}, {plus:.6f} | "
          f"{spin_mean:.6f}, {minus:.6f} | {charge_mean*plus:.6f}")

# ---- Freedom in the equal-spin entry d of the density-density matrix ----
print("equal-spin entry d (t) | charge eigenvalue (t) | spin eigenvalue (t)")
charge_axis, spin_axis = np.array([1, 1]) / np.sqrt(2), np.array([1, -1]) / np.sqrt(2)
for d in (U, 0.0, -U):
    W = np.array([[d, U], [U, d]])
    charge_value, spin_value = charge_axis @ W @ charge_axis, spin_axis @ W @ spin_axis
    assert np.allclose(np.sort([charge_value, spin_value]), np.linalg.eigvalsh(W))
    assert (np.linalg.eigvalsh(W).min() > -1e-12) == (d >= U)
    for up, down in itertools.product((0, 1), repeat=2):
        n, m = up + down, up - down
        split = (U + d) * n**2 / 4 + (d - U) * m**2 / 4 - d * n / 2
        assert abs(split - U * up * down) < 1e-12
    print(f"  {d:5.1f} | {charge_value:5.1f} | {spin_value:5.1f}")


# ---- Dimer with two electrons: effect of leaving out the reordering term ----
def dimer_ground(u_pair, keep_reordering):
    _, n_ops, _, hop, interaction = site_model(u_pair)
    if keep_reordering:
        h = hop + interaction
    else:
        h = hop + sum(0.5 * u * n @ n for u, n in zip(u_pair, n_ops))
    sector = np.where(np.isclose(sum(n_ops).diagonal(), 2))[0]
    energies, states = np.linalg.eigh(h[np.ix_(sector, sector)])
    assert energies[1] - energies[0] > 1e-3
    return energies[0], states[:, 0]**2 @ n_ops[0].diagonal()[sector]


e_full, _ = dimer_ground([U, U], True)
e_omit, _ = dimer_ground([U, U], False)
assert abs(e_full - (U - np.sqrt(U**2 + 16)) / 2) < 1e-10
assert abs(e_omit - e_full - U) < 1e-10
print(f"dimer energy (t): full {e_full:.6f}, term omitted {e_omit:.6f}, "
      f"difference {e_omit-e_full:.6f}")
u_unequal = [6.0, 2.0]
_, n_full = dimer_ground(u_unequal, True)
_, n_omit = dimer_ground(u_unequal, False)
assert abs(n_full - n_omit) > 1e-2
print(f"dimer U = {u_unequal} t, electrons on site 1: full {n_full:.6f}, "
      f"term omitted {n_omit:.6f}")

# ---- Dimer: one interaction step on the bonding determinant ----
c2, _, _, _, h2 = site_model([U, U])
bonding = np.ones((2, 1)) / np.sqrt(2)
det = [bonding, bonding]
vector = fock_state(det, c2)
exact_step = vector @ (np.exp(-tau * h2.diagonal()) * vector)
assert abs(exact_step - (1 + np.exp(-tau * U)) / 2) < 1e-12
x, w = normal_grid(2, 40)
rotor = np.exp(1j * a * x)
plain = overlaps(det, det, [rotor * np.exp(0.5 * tau * U)] * 2)
# Background density 1: scalar phase, constant energy and changed one-body term.
shifted = (overlaps(det, det, [rotor * np.exp(-0.5 * tau * U)] * 2)
           * np.exp(-1j * a * x.sum(axis=1)) * np.exp(0.5 * tau * U * 2))
real_spin = overlaps(det, det, [np.exp(a * x - 0.5 * tau * U),
                                np.exp(-a * x - 0.5 * tau * U)])
print(f"dimer bonding overlap after one step, Fock space: {exact_step:.6f}")
print("field | mean overlap | mean phase |<w>|/<|w|> | relative spread")
mean_phase = {}
for name, values in (("plain charge", plain), ("shifted charge", shifted),
                     ("spin", real_spin)):
    mean = w @ values
    assert abs(mean - exact_step) < 1e-9
    mean_phase[name] = abs(mean) / (w @ np.abs(values))
    spread = np.sqrt(w @ np.abs(values)**2 - abs(mean)**2) / abs(mean)
    print(f"  {name:14s} | {mean.real:.6f} | {mean_phase[name]:.6f} | {spread:.6f}")
assert abs(mean_phase["plain charge"] - np.exp(-tau * U)) < 1e-9
assert np.abs(shifted.imag).max() < 1e-10 and shifted.real.min() > -1e-10
assert real_spin.min() > 0
print(f"exp(-tau U) = {np.exp(-tau*U):.6f}")

print("no test failed")
```

Printed output:

```
U = 4.0 t, tau = 0.10 1/t, sqrt(tau U) = 0.632456
chain U_i (t): [2. 4. 6.]
Cholesky vectors in site basis: 3  in hopping orbitals: 3
mixing O (rows: sites, columns: vectors), dimensionless:
    0.500000  0.000000 -0.866025
    0.000000  1.000000  0.000000
    0.866025 -0.000000  0.500000
reordering matrix on sites, diagonal (t): [-1. -2. -3.]
chain overlap: Fock -0.07430201, charge -0.07430201, spin -0.07430201
one site: occupation | charge average, factor | spin average, factor | product
  up 0 down 0 | 1.000000, 1.000000 | 1.000000, 1.000000 | 1.000000
  up 1 down 0 | 0.818731, 1.221403 | 1.221403, 0.818731 | 1.000000
  up 0 down 1 | 0.818731, 1.221403 | 1.221403, 0.818731 | 1.000000
  up 1 down 1 | 0.449329, 1.491825 | 1.000000, 0.670320 | 0.670320
equal-spin entry d (t) | charge eigenvalue (t) | spin eigenvalue (t)
    4.0 |   8.0 |   0.0
    0.0 |   4.0 |  -4.0
   -4.0 |   0.0 |  -8.0
dimer energy (t): full -0.828427, term omitted 3.171573, difference 4.000000
dimer U = [6.0, 2.0] t, electrons on site 1: full 0.852940, term omitted 0.554147
dimer bonding overlap after one step, Fock space: 0.835160
field | mean overlap | mean phase |<w>|/<|w|> | relative spread
  plain charge   | 0.835160 | 0.670320 | 1.160382
  shifted charge | 0.835160 | 1.000000 | 0.233119
  spin           | 0.835160 | 1.000000 | 0.347773
exp(-tau U) = 0.670320
no test failed
```
